# Mean lifetime of equal-load-sharing bundles with power-law failure rates: test program

```python
# RESULT UNDER TEST
# N elements share a fixed total load equally; each survivor fails without
# memory at rate (load/initial load)**n / tau0.  The mean time to the last
# failure tends to tau0/n when N grows at fixed n > 0.
# Symbols: N = number of elements, n = load exponent, k = number of survivors,
# tau0 = mean life of one element at the initial load (unit of time in tests),
# W = accumulated damage, in units where one element has mean threshold 1.
# Example: series stack of AlN layers at fixed voltage; a failed layer shorts.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import exp1, gamma

rng = np.random.default_rng(20240)


def mean_life(N, n):
    k = np.arange(1, N + 1, dtype=float)
    return np.sum((k / N) ** n / k)


def variance_life(N, n):
    k = np.arange(1, N + 1, dtype=float)
    return np.sum(((k / N) ** n / k) ** 2)


def subset_moments(N, n):
    """Mean and variance from the generator over all sets of survivors."""
    size = 2 ** N - 1
    matrix = np.zeros((size, size))
    for state in range(1, 2 ** N):
        alive = [i for i in range(N) if state >> i & 1]
        rate = (N / len(alive)) ** n
        for i in alive:
            matrix[state - 1, state - 1] += rate
            target = state & ~(1 << i)
            if target:
                matrix[state - 1, target - 1] -= rate
    first = np.linalg.solve(matrix, np.ones(size))
    second = np.linalg.solve(matrix, 2 * first)
    return first[-1], second[-1] - first[-1] ** 2


def failure_times(thresholds, n, shares=None):
    """Failure times from individual damage thresholds, one row per bundle.
    Survivor i carries load N*shares[i]/sum(shares of survivors)."""
    N = thresholds.shape[1]
    order = np.argsort(thresholds, axis=1)
    damage = np.take_along_axis(thresholds, order, axis=1)
    gaps = np.diff(damage, axis=1, prepend=0.0)
    if shares is None:
        alive = np.arange(N, 0, -1)[None, :] / N
    else:
        ordered = np.take_along_axis(shares, order, axis=1)
        alive = np.cumsum(ordered[:, ::-1], axis=1)[:, ::-1] / N
    return np.cumsum(gaps * alive ** n, axis=1)


# Exact finite-N mean and variance against the ungrouped Markov process
for exponent in (0.5, 2.5, 6.0):
    m, v = subset_moments(7, exponent)
    assert abs(m / mean_life(7, exponent) - 1) < 1e-9
    assert abs(v / variance_life(7, exponent) - 1) < 1e-8

# Bounds, limit and rate of approach
for exponent in (0.5, 0.8, 1.0, 2.5, 10.0):
    for size in (5, 200, 100000):
        m = mean_life(size, exponent)
        if exponent >= 1:
            low, high = 1 / exponent, 1 / exponent + 1 / size
        else:
            low = 1 / exponent - 1 / (exponent * size ** exponent)
            high = 1 / exponent
        assert low - 1e-11 <= m <= high + 1e-11
assert abs(mean_life(37, 1.0) - 1) < 1e-12
slow_ratio = (mean_life(400000, 0.5) - 2) / (mean_life(100000, 0.5) - 2)
assert abs(slow_ratio - 0.5) < 0.005
assert abs(100000 * variance_life(100000, 10.0) * 19 - 1) < 1e-3
assert variance_life(10**6, 0.3) < 1e-3 < variance_life(100, 0.3)
assert abs(mean_life(10, 1000.0) - 1 / 10) < 1e-6

# Example parameters: round, rough regime of thin AlN films
N, n = 200, 10.0
tau0_h = 1.0e5
thickness_nm, field_MV_cm, temperature_K = 50.0, 2.0, 423.0
field = field_MV_cm * 1e8                       # V/m
layer_V = field * thickness_nm * 1e-9
stack_V = N * layer_V
life = mean_life(N, n)
spread = np.sqrt(variance_life(N, n))
corrected = 1 / n + 1 / (2 * N) + (n - 1) / (12 * N**2)
assert abs(life - corrected) < 1e-9

# Simulation of the example from individual thresholds
runs = 10000
sim = failure_times(rng.exponential(size=(runs, N)), n)[:, -1]
sim_error = sim.std() / np.sqrt(runs)
assert abs(sim.mean() - life) < 5 * sim_error
assert abs(sim.std() / spread - 1) < 0.05

# Survivor curve of one very large bundle
big = 10**6
times = failure_times(rng.exponential(size=(1, big)), n)[0]
survivors = {}
for part in (0.5, 0.9):
    survivors[part] = (1 - part) ** (1 / n)
    counted = 1 - np.searchsorted(times, part / n) / big
    assert abs(counted - survivors[part]) < 0.01

# Omitted effect: memory (Weibull thresholds of mean 1)
shape = 1.5
weibull_life = n ** (-1 / shape)
thr = rng.weibull(shape, size=(400, 5000)) / gamma(1 + 1 / shape)
weibull_sim = failure_times(thr, n)[:, -1].mean()
assert abs(weibull_sim / weibull_life - 1) < 0.015

# Omitted effect: exponential field law with equal slope at the initial field
def exponential_law_life(size):
    k = np.arange(1, size + 1, dtype=float)
    return np.sum(np.exp(-n * (size / k - 1)) / k)


exponential_limit = np.exp(n) * exp1(n)
assert abs(exponential_law_life(200000) / exponential_limit - 1) < 1e-4

# Omitted effect: leakage spread makes the voltage division unequal
kT_eV = const.k * temperature_K / const.e
optical_eps, static_eps = 4.4, 8.5              # rough values for AlN


def barrier_lowering_eV(E):
    return np.sqrt(const.e * E / (np.pi * const.epsilon_0 * optical_eps))


def log_leakage(E):
    return np.log(E) + barrier_lowering_eV(E) / kT_eV


leak_slope = 1 + barrier_lowering_eV(field) / (2 * kT_eV)
step = 1e-4
numeric_slope = (log_leakage(field * np.exp(step))
                 - log_leakage(field * np.exp(-step))) / (2 * step)
assert abs(numeric_slope / leak_slope - 1) < 1e-6
leak_log_spread = 0.3
field_spread = leak_log_spread / leak_slope
nodes, weights = np.polynomial.hermite.hermgauss(40)
weights = weights / np.sqrt(np.pi)
share = np.exp(field_spread * np.sqrt(2) * nodes - field_spread**2 / 2)


def remaining_share(W):
    return np.sum(weights * share * np.exp(-share**n * W))


uneven_life = quad(lambda W: remaining_share(W) ** n, 0, np.inf)[0]
g = np.exp(field_spread * rng.normal(size=(400, 5000)) - field_spread**2 / 2)
uneven_sim = failure_times(rng.exponential(size=g.shape) / g**n, n, g)
assert abs(uneven_sim[:, -1].mean() / uneven_life - 1) < 0.015

# Omitted effect: sudden breakdown of all survivors at an intrinsic field
intrinsic_MV_cm = 8.0
k_limit = int(N * field_MV_cm / intrinsic_MV_cm)
k_all = np.arange(1, N + 1, dtype=float)
stages = (k_all / N) ** n / k_all
lost_fraction = stages[:k_limit].sum() / stages.sum()
assert lost_fraction < 1e-4

# Omitted effect: drift of unequal layers to the voltages set by leakage (decay
# time relax_s / leak_slope), leakage heating at initial field, temperature error
leak_A_cm2 = 1e-8                               # rough trap-assisted leakage
relax_s = static_eps * const.epsilon_0 * field / (leak_A_cm2 * 1e4)
first_wait_h = tau0_h / N
half_wait_s = tau0_h * 3600 * stages[N // 2 - 1]
assert relax_s < 0.1 * half_wait_s
heat_W_cm2 = leak_A_cm2 * stack_V
thermal_K_cm2_W = 1.0
heating_K = heat_W_cm2 * thermal_K_cm2_W
activation_eV, error_K = 1.0, 5.0
hot_kT = const.k * (temperature_K + error_K) / const.e
temperature_factor = np.exp(activation_eV * (1 / kT_eV - 1 / hot_kT))

# Omitted effect: tunnelling through the triangular barrier at the initial field,
# electrons at the Fermi level only; thermally excited electrons are left out
barrier_eV, mass_ratio = 2.0, 0.3
mass, barrier_J = mass_ratio * const.m_e, barrier_eV * const.e
width = barrier_eV / field
exponent_formula = (4 * np.sqrt(2 * mass) * barrier_J**1.5
                    / (3 * const.hbar * const.e * field))
exponent_quad = 2 * width * quad(
    lambda s: np.sqrt(2 * mass * barrier_J * (1 - s)) / const.hbar, 0, 1)[0]
assert abs(exponent_quad / exponent_formula - 1) < 1e-6
assert width < thickness_nm * 1e-9
flux_A_cm2 = const.e * 1e23 * 2e8               # generous density times speed
tunnel_A_cm2 = flux_A_cm2 * np.exp(-exponent_formula)
assert tunnel_A_cm2 < 0.1 * leak_A_cm2

print(f"layers N = {N}; load exponent n = {n:.0f} (no unit)")
print(f"single-layer mean life tau0 = {tau0_h:.0f} h")
print(f"layer thickness = {thickness_nm:.0f} nm; field = {field_MV_cm:.1f} MV/cm")
print(f"voltage per layer = {layer_V:.1f} V; stack = {stack_V:.0f} V")
print(f"temperature = {temperature_K:.0f} K")
print(f"limit 1/n = {1/n:.5f} tau0 = {tau0_h/n:.0f} h")
print(f"exact mean life, N=200: {life:.6f} tau0 = {life*tau0_h:.1f} h")
print(f"1/n + 1/(2N) + (n-1)/(12N^2) = {corrected:.6f} tau0")
print(f"simulated mean = {sim.mean():.5f} +- {sim_error:.5f} tau0")
print(f"standard deviation of life = {spread:.5f} tau0 = {spread*tau0_h:.0f} h")
print(f"relative standard deviation = {100*spread/life:.1f} %")
for size in (10, 50, 1000, 10000):
    print(f"mean life for N={size}, n=10: {mean_life(size, n):.6f} tau0")
print(f"mean life for N=200, n=0.5: {mean_life(N, .5):.4f} tau0 (limit 2)")
print(f"mean life for N=200, n=0: {mean_life(N, 0.):.4f} tau0")
print(f"mean life for N=10, n=1000: {mean_life(10, 1000.):.5f} tau0")
for part, value in survivors.items():
    print(f"surviving fraction at {part:.1f} of tau0/n: {value:.4f}")
print(f"mean wait for first failure = {first_wait_h:.0f} h")
print(f"Weibull shape {shape}: limit life = {weibull_life:.4f} tau0")
print(f"  simulated, N=5000: {weibull_sim:.4f} tau0")
print(f"  ratio to memoryless limit = {weibull_life*n:.3f}")
print(f"exponential field law, limit life = {exponential_limit:.5f} tau0")
print(f"  same law, N=200: {exponential_law_life(N):.5f} tau0")
print(f"optical, static permittivity = {optical_eps}, {static_eps} (rough)")
print(f"leakage slope dlnJ/dlnE = {leak_slope:.2f} (no unit)")
print(f"assumed log-spread of leakage = {leak_log_spread:.2f} (no unit)")
print(f"resulting field spread = {100*field_spread:.2f} %")
print(f"limit life with leakage spread = {uneven_life:.5f} tau0")
print(f"rough intrinsic breakdown field = {intrinsic_MV_cm:.0f} MV/cm")
print(f"survivors when it is reached = {k_limit}")
print(f"fraction of mean life lost by it = {lost_fraction:.2e}")
print(f"rough leakage = {leak_A_cm2:.0e} A/cm2")
print(f"dielectric relaxation time = {relax_s:.0f} s")
print(f"mean wait with 100 survivors = {half_wait_s:.0f} s")
print(f"leakage heat = {heat_W_cm2:.1e} W/cm2")
print(f"assumed thermal resistance = {thermal_K_cm2_W:.0f} K cm2/W")
print(f"temperature rise at initial field = {heating_K:.1e} K")
print(f"activation energy = {activation_eV:.1f} eV (rough)")
print(f"tau0 shortened by {error_K:.0f} K excess: factor {temperature_factor:.2f}")
print(f"barrier = {barrier_eV:.1f} eV; mass = {mass_ratio:.1f} m_e (rough)")
print(f"tunnel distance = {width*1e9:.1f} nm; exponent = {exponent_formula:.1f}")
print(f"assumed incident flux = {flux_A_cm2:.1e} A/cm2")
print(f"Fermi-level tunnel current, initial field = {tunnel_A_cm2:.1e} A/cm2")
print("all assertions hold")
```

Printed output:

```
layers N = 200; load exponent n = 10 (no unit)
single-layer mean life tau0 = 100000 h
layer thickness = 50 nm; field = 2.0 MV/cm
voltage per layer = 10.0 V; stack = 2000 V
temperature = 423 K
limit 1/n = 0.10000 tau0 = 10000 h
exact mean life, N=200: 0.102519 tau0 = 10251.9 h
1/n + 1/(2N) + (n-1)/(12N^2) = 0.102519 tau0
simulated mean = 0.10266 +- 0.00016 tau0
standard deviation of life = 0.01661 tau0 = 1661 h
relative standard deviation = 16.2 %
mean life for N=10, n=10: 0.157430 tau0
mean life for N=50, n=10: 0.110300 tau0
mean life for N=1000, n=10: 0.100501 tau0
mean life for N=10000, n=10: 0.100050 tau0
mean life for N=200, n=0.5: 1.8992 tau0 (limit 2)
mean life for N=200, n=0: 5.8780 tau0
mean life for N=10, n=1000: 0.10000 tau0
surviving fraction at 0.5 of tau0/n: 0.9330
surviving fraction at 0.9 of tau0/n: 0.7943
mean wait for first failure = 500 h
Weibull shape 1.5: limit life = 0.2154 tau0
  simulated, N=5000: 0.2153 tau0
  ratio to memoryless limit = 2.154
exponential field law, limit life = 0.09156 tau0
  same law, N=200: 0.09408 tau0
optical, static permittivity = 4.4, 8.5 (rough)
leakage slope dlnJ/dlnE = 8.02 (no unit)
assumed log-spread of leakage = 0.30 (no unit)
resulting field spread = 3.74 %
limit life with leakage spread = 0.09398 tau0
rough intrinsic breakdown field = 8 MV/cm
survivors when it is reached = 50
fraction of mean life lost by it = 1.03e-06
rough leakage = 1e-08 A/cm2
dielectric relaxation time = 151 s
mean wait with 100 survivors = 3516 s
leakage heat = 2.0e-05 W/cm2
assumed thermal resistance = 1 K cm2/W
temperature rise at initial field = 2.0e-05 K
activation energy = 1.0 eV (rough)
tau0 shortened by 5 K excess: factor 1.38
barrier = 2.0 eV; mass = 0.3 m_e (rough)
tunnel distance = 10.0 nm; exponent = 52.9
assumed incident flux = 3.2e+12 A/cm2
Fermi-level tunnel current, initial field = 3.4e-11 A/cm2
all assertions hold
```
